# Why phonon assistance weakens the temperature activation of Auger recombination: verification in Python

```python
"""Phonon-assisted against direct Auger recombination in parabolic bands.

Result under test: the direct rate of (electron, electron, hole) -> one hot
electron carries exp(-a*Eg/kT), a = mc/(mc+mv); the phonon-assisted rate has no
such factor, because the phonon supplies the missing momentum.
F (1/eV) is the thermal average of the hot electron's spectral function; the
Auger coefficient is F times a temperature-independent constant when the
Coulomb matrix element is taken as constant.
Symbols: Eg gap, mc, mv masses in units of m0, hw phonon energy, G0 coupling
width, x centre-of-mass energy, eps internal kinetic energy of the three
carriers, D = Eg + eps - x/a energy mismatch of the momentum-conserving state.
Energies in eV; wavevectors k scaled so that the kinetic energy is k^2/m.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize, brentq
from scipy.special import roots_genlaguerre

kB = sc.k / sc.e
Eg, mc, mv, hw, G0 = 0.8, 0.2, 0.4, 0.060, 0.010
a = mc / (mc + mv)
rng = np.random.default_rng(7)


def occupation(kT):
    return 1.0 / np.expm1(hw / kT)


def width(E, kT, g0=G0):
    n = occupation(kT)
    return g0 * ((n + 1) * np.sqrt((E - hw) / Eg) + n * np.sqrt((E + hw) / Eg))


def F_direct(kT, power=0):
    """power=1 weights the rate with eps/kT."""
    def integrand(t):
        return (t**(2 + power) / 2 * np.sqrt(a * (Eg + t * kT) / kT)
                * np.exp(-(1 + a) * t))
    val = quad(integrand, 0, 60, epsabs=0, epsrel=1e-10, limit=200)[0]
    return a * 2 / np.sqrt(np.pi) / kT * np.exp(-a * Eg / kT) * val


t_nodes, t_weights = roots_genlaguerre(40, 2)


def F_total(kT, g0=G0):
    u = np.linspace(0, np.sqrt(60.0), 20001)
    y = u**2
    wy = 4 / np.sqrt(np.pi) * y * np.exp(-y) * (u[1] - u[0])
    total = 0.0
    for t, w in zip(t_nodes, t_weights):
        gam = width(Eg + (t + y) * kT, kT, g0)
        D = Eg + t * kT - y * kT / a
        total += w / 2 * np.sum(wy * gam / (2 * np.pi) / (D**2 + gam**2 / 4))
    return total


def F_phonon(kT):
    return F_total(kT) - F_direct(kT)


def activation(F, kT, h=0.01):
    b = 1 / kT
    up, down = F(1 / (b * (1 + h))), F(1 / (b * (1 - h)))
    return -(np.log(up) - np.log(down)) / (2 * h * b)


# Barrier by constrained minimization over all nine momentum components
def kinetic(k):
    k = k.reshape(3, 3)
    return np.sum(k[0]**2 + k[1]**2) / mc + np.sum(k[2]**2) / mv


def barrier_search(released):
    def mismatch(k):
        K = k.reshape(3, 3).sum(axis=0)
        return released + kinetic(k) - K @ K / mc
    found = []
    for _ in range(6):
        r = minimize(kinetic, rng.normal(scale=0.3, size=9), method="SLSQP",
                     constraints={"type": "eq", "fun": mismatch},
                     options={"ftol": 1e-13, "maxiter": 500})
        if abs(mismatch(r.x)) < 1e-7:
            found.append((r.fun, np.sum(r.x.reshape(3, 3).sum(axis=0)**2) / mc))
    return min(found)


barrier, hot_energy = barrier_search(Eg)
barrier_q0 = barrier_search(Eg - hw)[0]
assert abs(barrier / (a * Eg) - 1) < 1e-4
assert abs(hot_energy / ((1 + a) * Eg) - 1) < 1e-4
assert abs(barrier_q0 / (a * (Eg - hw)) - 1) < 1e-4


def thermal_momenta(normals, kT):
    s = np.sqrt(np.array([mc, mc, mv]) * kT / 2)
    return normals * s[:, None, None]


# Direct rate from its definition, sampled at high temperature
kT_hot = 0.1
k1, k2, kh = thermal_momenta(rng.normal(size=(3, 1000000, 3)), kT_hot)
Ekin = np.sum(k1**2 + k2**2, axis=1) / mc + np.sum(kh**2, axis=1) / mv
D_hot = Eg + Ekin - np.sum((k1 + k2 + kh)**2, axis=1) / mc
half = 0.02
F_mc_direct = np.mean(np.abs(D_hot) < half) / (2 * half)
F_hot = F_direct(kT_hot)
assert abs(F_mc_direct / F_hot - 1) < 0.05  # about 1 percent sampling noise
del k1, k2, kh, Ekin, D_hot

# Second-order golden rule, sampled over carriers and final directions
normals = rng.normal(size=(3, 200000, 3))
direction = rng.normal(size=(200000, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]


def F_second_order(kT, initial_legs=False, hole_ratio=1.0):
    """hole_ratio: valence-band over conduction-band phonon coupling."""
    p1, p2, ph = thermal_momenta(normals, kT)

    def sq(v):
        return np.sum(v**2, axis=1)
    ekin = (sq(p1) + sq(p2)) / mc + sq(ph) / mv
    K = p1 + p2 + ph
    n = occupation(kT)
    rate = 0.0
    for sign, weight in ((1, n + 1), (-1, n)):   # emission, absorption
        e4 = Eg + ekin - sign * hw
        kick = np.sqrt(mc * e4)[:, None] * direction - K
        amp = 1 / (Eg + ekin - sq(K) / mc)
        if initial_legs:
            amp = amp + 1 / ((sq(p1) - sq(p1 + kick)) / mc - sign * hw)
            amp = amp + 1 / ((sq(p2) - sq(p2 + kick)) / mc - sign * hw)
            amp = amp - hole_ratio / ((sq(ph) - sq(ph + kick)) / mv - sign * hw)
        rate += weight * np.mean(G0 / (2 * np.pi) * np.sqrt(e4 / Eg) * amp**2)
    return rate


kT100, kT120 = 100 * kB, 120 * kB
F_mc_ph = F_second_order(kT100)
F_ph100 = F_phonon(kT100)
assert abs(F_mc_ph / F_ph100 - 1) < 0.01

# All carriers coupled to phonons: band-edge amplitude and activation
all_legs = {}
for ratio in (1.0, -1.0):
    amp_rest = -1 / Eg + ratio / (mc / mv * (Eg - hw) + hw)
    F_rest = G0 / (2 * np.pi) * np.sqrt((Eg - hw) / Eg) * amp_rest**2
    assert abs(F_second_order(2 * kB, True, ratio) / F_rest - 1) < 0.03
    low, high = (F_second_order(q, True, ratio) for q in (kT100, kT120))
    e_all = np.log(high / low) / (1 / kT100 - 1 / kT120)
    assert abs(e_all) < 0.1 * a * Eg
    all_legs[ratio] = (low / F_mc_ph, e_all)

# Off-shell tail by exact diagonalization: one level plus one-phonon states
n_states, g_weak, level = 1200, 0.001, 0.02
edges = np.linspace(0, np.sqrt(mc * 1.6), n_states + 1)
e_edges = edges**2 / mc
e_mid = ((edges[1:] + edges[:-1]) / 2)**2 / mc
coupling = np.sqrt(g_weak / (2 * np.pi) * np.sqrt(e_mid / Eg) * np.diff(e_edges))
H = np.diag(np.concatenate(([level], e_mid + hw)))
H[0, 1:] = H[1:, 0] = coupling
energies, vectors = np.linalg.eigh(H)
lo = hw + e_edges[np.searchsorted(e_edges, 0.64)]
hi = hw + e_edges[np.searchsorted(e_edges, 0.84)]
tail_exact = np.sum(vectors[0, (energies > lo) & (energies < hi)]**2)
tail_formula = quad(lambda E: g_weak * np.sqrt((E - hw) / Eg)
                    / (2 * np.pi * (E - level)**2), lo, hi)[0]
assert abs(tail_exact / tail_formula - 1) < 0.015

# No double counting: zero-coupling extrapolation returns the direct rate
kT600 = 600 * kB
F_extrap = 2 * F_total(kT600, G0 / 2) - F_total(kT600, G0)
F_d600 = F_direct(kT600)
assert abs(F_extrap / F_d600 - 1) < 0.03  # remainder is second order in G0

# Low-temperature laws against full quadrature
F_d_law = (a * 2 / np.sqrt(np.pi) * kT100**-1.5 * np.sqrt(a * Eg)
           / (1 + a)**3 * np.exp(-a * Eg / kT100))
correction = 1 + 1.5 * kT100 / ((1 + a) * Eg)
assert abs(F_direct(kT100) / (F_d_law * correction) - 1) < 1e-3
E_d100 = activation(F_direct, kT100)
assert abs(E_d100 - (a * Eg - 1.5 * kT100)) < 3e-4


def F_vanishing(kT):
    # matrix element squared that averages to a constant times eps;
    # the constant, set to 1/2 here, does not affect the activation
    return kT / 2 * F_direct(kT, power=1)


E_v100 = activation(F_vanishing, kT100)
assert abs(E_v100 - (a * Eg - 0.5 * kT100)) < 3e-4
c = 3 / a - 6 + 2.25 * Eg / (Eg - hw)
kT20, kT50 = 20 * kB, 50 * kB
excess = F_phonon(kT20) / (width(Eg, kT20) / (2 * np.pi * Eg**2)) - 1
assert abs(excess / (c * kT20 / Eg) - 1) < 0.08  # next order in kT/Eg
E_ph50 = activation(F_phonon, kT50)
E_ph50_law = hw / np.sinh(hw / kT50) + c * kT50**2 / Eg
assert abs(E_ph50 / E_ph50_law - 1) < 0.15       # next order in kT/Eg

# Worked example
temps = (100, 200, 300, 400, 500)
table = []
for T in temps:
    q = T * kB
    fd, ft = F_direct(q), F_total(q)
    table.append((T, fd, ft - fd, ft, activation(F_direct, q),
                  activation(F_phonon, q), activation(F_total, q)))
row300 = table[2]
mixed = (row300[1] * row300[4] + row300[2] * row300[5]) / row300[3]
assert abs(mixed / row300[6] - 1) < 0.01
assert row300[5] < 0.2 * row300[4]
T_cross = brentq(lambda T: F_total(T * kB) - 2 * F_direct(T * kB), 250, 600,
                 xtol=0.01)
kT300 = 300 * kB
unit = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9   # 1/nm per sqrt(eV)
q_rest = unit * np.sqrt(mc * (Eg - hw))
K_rms = unit * np.sqrt((2 * mc + mv) * 1.5 * kT300)
gam300 = width(Eg, kT300)

print(f"gap Eg = {Eg:.3f} eV, mc = {mc:.2f} m0, mv = {mv:.2f} m0")
print(f"phonon energy = {hw*1e3:.1f} meV, G0 = {G0*1e3:.1f} meV")
print(f"mass factor a = {a:.4f}")
print(f"direct barrier, formula = {a*Eg*1e3:.2f} meV")
print(f"direct barrier, minimization = {barrier*1e3:.2f} meV")
print(f"hot-electron energy at threshold = {hot_energy:.4f} eV")
print(f"barrier, phonon energy but no momentum = {barrier_q0*1e3:.2f} meV")
print(f"phonon wavevector, carriers at rest = {q_rest:.3f} 1/nm")
print(f"rms total wavevector at 300 K = {K_rms:.3f} 1/nm")
print(f"kT at 300 K = {kT300*1e3:.2f} meV")
print(f"phonon occupation at 300 K = {occupation(kT300):.4f}")
print(f"width Gamma(Eg) at 300 K = {gam300*1e3:.2f} meV")
print(f"leading F_ph at 300 K = {gam300/(2*np.pi*Eg**2):.3e} 1/eV")
print(f"hw/sinh(hw/kT) at 300 K = {hw/np.sinh(hw/kT300)*1e3:.2f} meV")
print(f"thermal coefficient c = {c:.3f}")
print("T (K) | F_direct, F_phonon, F_total (1/eV)")
for r in table:
    print(f"{r[0]} | {r[1]:.3e}, {r[2]:.3e}, {r[3]:.3e}")
print("T (K) | activation: direct, phonon, total (meV)")
for r in table:
    print(f"{r[0]} | {r[4]*1e3:.2f}, {r[5]*1e3:.2f}, {r[6]*1e3:.2f}")
print(f"rate-weighted mean activation at 300 K = {mixed*1e3:.2f} meV")
print(f"phonon share of rate at 300 K = {row300[2]/row300[3]:.3f}")
print(f"crossover temperature = {T_cross:.1f} K")
print(f"direct activation, vanishing element, 100 K = {E_v100*1e3:.2f} meV")
print(f"direct F at kT = 0.1 eV: integral {F_hot:.4f}, "
      f"sampled {F_mc_direct:.4f} 1/eV")
print(f"phonon F at 100 K: spectral {F_ph100:.4e}, "
      f"sampled {F_mc_ph:.4e} 1/eV")
print(f"tail weight: diagonalized {tail_exact:.4e}, "
      f"formula {tail_formula:.4e}")
print(f"600 K: extrapolated {F_extrap:.4e}, direct {F_d600:.4e} 1/eV")
print(f"50 K phonon activation: full {E_ph50*1e3:.4f}, "
      f"law {E_ph50_law*1e3:.4f} meV")
for ratio, (rel, e_all) in all_legs.items():
    print(f"all carriers coupled, hole ratio {ratio:+.0f}: rate/final-leg "
          f"rate at 100 K = {rel:.3f}")
    print(f"  activation between 100 and 120 K = {e_all*1e3:.2f} meV")
print("no test failed")
```

Output:

```
gap Eg = 0.800 eV, mc = 0.20 m0, mv = 0.40 m0
phonon energy = 60.0 meV, G0 = 10.0 meV
mass factor a = 0.3333
direct barrier, formula = 266.67 meV
direct barrier, minimization = 266.67 meV
hot-electron energy at threshold = 1.0667 eV
barrier, phonon energy but no momentum = 246.67 meV
phonon wavevector, carriers at rest = 1.971 1/nm
rms total wavevector at 300 K = 0.902 1/nm
kT at 300 K = 25.85 meV
phonon occupation at 300 K = 0.1089
width Gamma(Eg) at 300 K = 11.79 meV
leading F_ph at 300 K = 2.933e-03 1/eV
hw/sinh(hw/kT) at 300 K = 11.90 meV
thermal coefficient c = 5.432
T (K) | F_direct, F_phonon, F_total (1/eV)
100 | 3.769e-12, 2.557e-03, 2.557e-03
200 | 7.070e-06, 2.955e-03, 2.962e-03
300 | 6.763e-04, 3.821e-03, 4.497e-03
400 | 5.854e-03, 5.125e-03, 1.098e-02
500 | 1.989e-02, 6.546e-03, 2.644e-02
T (K) | activation: direct, phonon, total (meV)
100 | 253.84, 0.74, 0.74
200 | 241.21, 7.18, 7.74
300 | 228.75, 22.67, 53.68
400 | 216.46, 38.49, 133.38
500 | 204.33, 44.39, 164.72
rate-weighted mean activation at 300 K = 53.66 meV
phonon share of rate at 300 K = 0.850
crossover temperature = 390.0 K
direct activation, vanishing element, 100 K = 262.49 meV
direct F at kT = 0.1 eV: integral 0.2034, sampled 0.2008 1/eV
phonon F at 100 K: spectral 2.5566e-03, sampled 2.5564e-03 1/eV
tail weight: diagonalized 5.0980e-05, formula 5.1006e-05
600 K: extrapolated 4.2951e-02, direct 4.2906e-02 1/eV
50 K phonon activation: full 0.1391, law 0.1262 meV
all carriers coupled, hole ratio +1: rate/final-leg rate at 100 K = 0.968
  activation between 100 and 120 K = 3.50 meV
all carriers coupled, hole ratio -1: rate/final-leg rate at 100 K = 7.919
  activation between 100 and 120 K = 0.63 meV
no test failed
```
